# Surface Core-Level Shifts and Segregation Energies of Z+1 Impurities: verification in Python

```python
# Result under test: the core-level shift between two sites,
#   shift = E_B(outer) - E_B(inner),
# equals the segregation energy of a Z+1 impurity,
#   segregation = E(impurity outer) - E(impurity inner),
# up to the site variation of C = E(core-ionized atom Z*) - E(impurity Z+1).
# E_B is the energy of the neutral, fully screened core-hole state minus the
# ground-state energy. Nuclei are fixed. Cases: Na 1s hole against Mg in linear Na3,
# and a detached Na atom against an atom of Na2; spin-unpolarized LDA.
# A tight-binding chain tests the Fermi-level reference.
# Hartree atomic units unless a label says otherwise.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit
from pyscf import gto, scf, dft

EV = physical_constants["Hartree energy in eV"][0]
KT = 0.001          # small electronic temperature, only to fill open shells
SPACING = 6.0       # distance between neighbouring nuclei
CHARGE = {"Na": 11, "Mg": 12}
BASIS = ([[0, [0.025 * 3.5**k, 1.0]] for k in range(10)]
         + [[1, [0.04 * 3.5**k, 1.0]] for k in range(6)])


def molecule(species, positions):
    spin = sum(CHARGE[s] for s in species) % 2
    return gto.M(atom=list(zip(species, positions)), unit="Bohr", spin=spin,
                 basis={s: BASIS for s in set(species)}, verbose=0)


class Sites:
    """Integrals that depend on the basis and positions, not on the nuclei."""

    def __init__(self, positions):
        self.positions = positions
        mol = molecule(["Na"] * len(positions), positions)
        self.overlap = mol.intor("int1e_ovlp")
        s, u = eigh(self.overlap)
        keep = s > 1e-7
        self.x = u[:, keep] / np.sqrt(s[keep])
        self.eri = mol.intor("int2e", aosym="s8")
        grid = dft.gen_grid.Grids(mol)
        grid.atom_grid = (60, 194)
        grid.build()
        self.weights = grid.weights
        self.ao = dft.numint.eval_ao(mol, grid.coords)

    def interaction(self, c):
        """Hartree plus xc energy and potential; c holds sqrt(occ)*orbital."""
        dm = np.ascontiguousarray(c @ c.T)
        vj = scf.hf.dot_eri_dm(self.eri, dm, hermi=1, with_k=False)[0]
        rho = np.sum((self.ao @ c)**2, axis=1)
        exc, vxc = dft.libxc.eval_xc("lda,vwn", rho)[:2]
        vmat = self.ao.T @ (self.ao * (self.weights * vxc[0])[:, None])
        energy = 0.5 * np.sum(dm * vj) + np.dot(self.weights, rho * exc)
        return energy, vj + vmat


def occupations(eps, n_electrons, hole):
    """Lowest orbital holds 2-hole electrons if hole>0; the rest is thermal."""
    first = 1 if hole > 0 else 0
    rest = n_electrons - (2.0 - hole) * first
    levels = eps[first:]

    def filling(mu):
        return 2.0 * expit((mu - levels) / KT)

    mu = brentq(lambda m: filling(m).sum() - rest, levels[0] - 1, levels[-1] + 1)
    return np.concatenate([[2.0 - hole] * first, filling(mu)])


def solve(sites, species, n_electrons, hole=0.0, start=None):
    """Self-consistent energy by Anderson mixing of the Kohn-Sham matrix."""
    mol = molecule(species, sites.positions)
    h, x = scf.hf.get_hcore(mol), sites.x
    if start is None:
        w, v = eigh(np.asarray(scf.hf.init_guess_by_minao(mol)))
        guess = v[:, w > 1e-8] * np.sqrt(w[w > 1e-8])
        f = x.T @ (h + sites.interaction(guess)[1]) @ x
    else:
        f = start
    old_f, old_r = [], []
    for step in range(120):
        eps, u = eigh(f)
        occ = occupations(eps, n_electrons, hole)
        orbitals = x @ u
        full = occ > 1e-10
        c = orbitals[:, full] * np.sqrt(occ[full])
        e_int, v = sites.interaction(c)
        r = x.T @ (h + v) @ x - f
        if np.abs(r).max() < 1e-5:
            energy = np.sum(c * (h @ c)) + e_int + mol.energy_nuc()
            return {"E": energy, "F": f, "eps": eps, "orb": orbitals,
                    "homo": eps[occ > 0.1].max()}
        if step == 0:
            f = f + r
            continue
        new = f + 0.5 * r
        if old_f:
            dr = np.array([(r - p).ravel() for p in old_r]).T
            df = np.array([(f - p).ravel() for p in old_f]).T
            gamma = np.linalg.lstsq(dr, r.ravel(), rcond=None)[0]
            new = new - ((df + 0.5 * dr) @ gamma).reshape(f.shape)
        old_f, old_r = (old_f + [f])[-7:], (old_r + [r])[-7:]
        f = 0.5 * (new + new.T)
    raise RuntimeError("self-consistency not reached")


def show(label, value, unit="Ha", digits=5):
    print(f"{label}: {value:.{digits}f} {unit}")


def compare(shift, segregation):
    """Print a shift, its equivalent-core value and the error."""
    show("core-level shift", shift)
    show("core-level shift", shift * EV, "eV", 3)
    show("segregation energy of Mg", segregation)
    show("segregation energy of Mg", segregation * EV, "eV", 3)
    show("error, shift minus segregation", shift - segregation)
    show("error relative to shift", 100 * abs((shift - segregation) / shift), "%", 1)


# ---- free atoms and ions: the atomic legs of the cycle
one = Sites([(0.0, 0.0, 0.0)])
na = solve(one, ["Na"], 11)
mg = solve(one, ["Mg"], 12)
mg_ion = solve(one, ["Mg"], 11)
na_hole = solve(one, ["Na"], 11, hole=1.0, start=mg["F"])
na_hole_ion = solve(one, ["Na"], 10, hole=1.0, start=mg["F"])
core_ionization = na_hole_ion["E"] - na["E"]
valence_ip_hole = na_hole_ion["E"] - na_hole["E"]
valence_ip_mg = mg_ion["E"] - mg["E"]
# change of C when a whole valence electron is removed: scale of the error
error_scale = abs(valence_ip_mg - valence_ip_hole)

# ---- linear Na3: inner site 1, outer site 0
three = Sites([(0.0, 0.0, k * SPACING) for k in (-1, 0, 1)])
ground = solve(three, ["Na"] * 3, 33)
n_ao = three.overlap.shape[0] // 3
core = ground["orb"][:, :3]
weight = core * (three.overlap @ core)
binding, janak, predicted, impurity, swap, eps_core, solution = ({} for _ in range(7))
for name, k in (("inner", 1), ("outer", 0)):
    species = ["Na"] * 3
    species[k] = "Mg"
    z1 = solve(three, species, 34)
    half = solve(three, ["Na"] * 3, 33, hole=0.5, start=z1["F"])
    hole = solve(three, ["Na"] * 3, 33, hole=1.0, start=z1["F"])
    impurity[name] = z1["E"]
    binding[name] = hole["E"] - ground["E"]
    swap[name] = hole["E"] - z1["E"]
    w = weight[k * n_ao:(k + 1) * n_ao].sum(axis=0)
    eps_core[name] = np.dot(w, ground["eps"][:3]) / w.sum()
    # dE/dx = (highest occupied level) - (core level), x = missing core charge
    slopes = [ground["homo"] - eps_core[name],
              half["homo"] - half["eps"][0], hole["homo"] - hole["eps"][0]]
    janak[name] = (slopes[0] + 4 * slopes[1] + slopes[2]) / 6
    solution[name] = z1["E"] + na["E"] - ground["E"] - mg["E"]
    predicted[name] = core_ionization - valence_ip_mg + solution[name]

shift = binding["outer"] - binding["inner"]
segregation = impurity["outer"] - impurity["inner"]
shift_janak = janak["outer"] - janak["inner"]
initial = -(eps_core["outer"] - eps_core["inner"])

print("Linear Na3, outer minus inner site, Na 1s hole against Mg, LDA")
show("spacing", SPACING, "bohr", 1)
show("electronic temperature kT", KT, "Ha", 4)
show("core ionization energy of free Na", core_ionization)
show("valence ionization energy of core-ionized Na", valence_ip_hole)
show("first ionization energy of Mg", valence_ip_mg)
show("error scale, C of free atom minus C of free ion", error_scale)
show("ground-state energy of Na3", ground["E"])
for name in ("inner", "outer"):
    show(f"{name} site, energy with Mg", impurity[name])
    show(f"{name} site, solution energy of Mg", solution[name])
    show(f"{name} site, binding energy, direct", binding[name])
    show(f"{name} site, binding energy, Janak integral", janak[name])
    show(f"{name} site, binding energy, Z+1 cycle", predicted[name])
    show(f"{name} site, replacement constant C", swap[name])
show("free neutral atom, replacement constant C", na_hole["E"] - mg["E"])
show("free ion, replacement constant C", na_hole_ion["E"] - mg_ion["E"])
compare(shift, segregation)
show("shift from Janak integrals", shift_janak)
show("initial-state part of shift", initial)
show("final-state part of shift", shift - initial)

for name in binding:
    assert abs(binding[name] - janak[name]) < 0.005   # three-point quadrature
    assert abs(binding[name] - predicted[name]) < 0.02  # equivalent-core error
assert abs(shift - shift_janak) < 0.003
assert abs(valence_ip_hole - valence_ip_mg) < 0.015
# the shift is small here, so the error is judged on the free-atom scale
assert abs(shift - segregation) < error_scale

# ---- detached Na atom (outer) against an atom bound in Na2 (inner)
two = Sites([(0.0, 0.0, 0.0), (0.0, 0.0, SPACING)])
na2 = solve(two, ["Na", "Na"], 22)
mgna = solve(two, ["Mg", "Na"], 23)
na2_hole = solve(two, ["Na", "Na"], 22, hole=1.0, start=mgna["F"])
# both arrangements hold three atoms: one free atom and one dimer, each neutral
shift2 = (na_hole["E"] + na2["E"]) - (na["E"] + na2_hole["E"])
segregation2 = (mg["E"] + na2["E"]) - (na["E"] + mgna["E"])
print("Detached Na atom minus atom bound in Na2, same level and spacing")
show("energy of Na2 relative to free atoms", na2["E"] - 2 * na["E"])
show("energy of MgNa relative to free atoms", mgna["E"] - mg["E"] - na["E"])
show("site in Na2, replacement constant C", na2_hole["E"] - mgna["E"])
compare(shift2, segregation2)
assert abs(shift2 - segregation2) < error_scale
assert abs(shift2 - segregation2) < 0.25 * abs(shift2)

# ---- Fermi-level reference: half-filled chain, hopping t = 1, Fermi level 0
WELL = 2.0  # attraction of the core hole on its own site, in units of t


def chain_levels(length, site):
    onsite = np.zeros(length)
    onsite[site] = -WELL
    return eigh_tridiagonal(onsite, -np.ones(length - 1), eigvals_only=True)


def reservoir_integrand(y):
    g_end = 2.0 / (np.sqrt(y * y + 4) + y)   # |G(iy)| at end of half-infinite chain
    g_bulk = 1.0 / np.sqrt(y * y + 4)        # |G(iy)| in infinite chain
    return -(np.log1p((WELL * g_end)**2) - np.log1p((WELL * g_bulk)**2)) / np.pi


reservoir = quad(reservoir_integrand, 0, np.inf)[0]
print("Tight-binding chain, end minus middle, in units of the hopping t")
show("core-hole attraction", WELL, "t", 1)
show("shift at fixed Fermi level, infinite metal", reservoir, "t")
for length in (50, 200, 800):
    end, middle = chain_levels(length, 0), chain_levels(length, length // 2)
    n = length // 2
    charged = 2 * (end[:n].sum() - middle[:n].sum())
    neutral = charged + end[n] - middle[n]
    show(f"{length} sites, shift without screening electron", charged, "t")
    show(f"{length} sites, shift with screening electron", neutral, "t")
    show(f"{length} sites, screening-electron level, end", end[n], "t")
    show(f"{length} sites, screening-electron level, middle", middle[n], "t")
    # finite-size errors are of the order of the level spacing 2*pi/length
    assert max(abs(end[n]), abs(middle[n])) < 2 * np.pi / length
    assert abs(neutral - reservoir) < 2 * np.pi / length
    assert abs(charged - reservoir) < 2 * np.pi / length

print("verified")
```

It prints:

```
Linear Na3, outer minus inner site, Na 1s hole against Mg, LDA
spacing: 6.0 bohr
electronic temperature kT: 0.0010 Ha
core ionization energy of free Na: 39.79989 Ha
valence ionization energy of core-ionized Na: 0.28936 Ha
first ionization energy of Mg: 0.29688 Ha
error scale, C of free atom minus C of free ion: 0.00752 Ha
ground-state energy of Na3: -483.70530 Ha
inner site, energy with Mg: -521.23628 Ha
inner site, solution energy of Mg: 0.00876 Ha
inner site, binding energy, direct: 39.51503 Ha
inner site, binding energy, Janak integral: 39.51486 Ha
inner site, binding energy, Z+1 cycle: 39.51177 Ha
inner site, replacement constant C: 77.04601 Ha
outer site, energy with Mg: -521.23472 Ha
outer site, solution energy of Mg: 0.01032 Ha
outer site, binding energy, direct: 39.51998 Ha
outer site, binding energy, Janak integral: 39.51837 Ha
outer site, binding energy, Z+1 cycle: 39.51333 Ha
outer site, replacement constant C: 77.04940 Ha
free neutral atom, replacement constant C: 77.05027 Ha
free ion, replacement constant C: 77.04275 Ha
core-level shift: 0.00495 Ha
core-level shift: 0.135 eV
segregation energy of Mg: 0.00156 Ha
segregation energy of Mg: 0.042 eV
error, shift minus segregation: 0.00339 Ha
error relative to shift: 68.5 %
shift from Janak integrals: 0.00351 Ha
initial-state part of shift: 0.01710 Ha
final-state part of shift: -0.01215 Ha
Detached Na atom minus atom bound in Na2, same level and spacing
energy of Na2 relative to free atoms: -0.04665 Ha
energy of MgNa relative to free atoms: -0.01181 Ha
site in Na2, replacement constant C: 77.04852 Ha
core-level shift: -0.03310 Ha
core-level shift: -0.901 eV
segregation energy of Mg: -0.03484 Ha
segregation energy of Mg: -0.948 eV
error, shift minus segregation: 0.00175 Ha
error relative to shift: 5.3 %
Tight-binding chain, end minus middle, in units of the hopping t
core-hole attraction: 2.0 t
shift at fixed Fermi level, infinite metal: -0.29704 t
50 sites, shift without screening electron: -0.28892 t
50 sites, shift with screening electron: -0.30083 t
50 sites, screening-electron level, end: 0.01847 t
50 sites, screening-electron level, middle: 0.03038 t
200 sites, shift without screening electron: -0.29513 t
200 sites, shift with screening electron: -0.29834 t
200 sites, screening-electron level, end: 0.00463 t
200 sites, screening-electron level, middle: 0.00784 t
800 sites, shift without screening electron: -0.29655 t
800 sites, shift with screening electron: -0.29736 t
800 sites, screening-electron level, end: 0.00116 t
800 sites, screening-electron level, middle: 0.00196 t
verified
```
